# Choosing the clock in rejection-free kinetic Monte Carlo for a drifting vacancy: a numerical check

```python
"""Rejection-free kinetic Monte Carlo (KMC) for one vacancy in a field along z.

Result under test, for the oxygen sites of a cubic perovskite:
  velocity      v = (16/3) k0 h sinh(u)
  variance      (16/3) k0 h^2 cosh(u) t + 2 K0 [t/g - (1 - exp(-g t))/g^2]
  with          K0 = (32/9) (k0 h sinh(u))^2,  g = 12 k0 cosh(u)
k0: zero-field rate of one hop; h: half the lattice constant a;
u = Q F h / (2 kB T); Q: vacancy charge; F: field; T: temperature.
On a lattice with one site type the moments are t*sum(k d), t*sum(k d^2).
Many independent copies of the single vacancy are advanced together.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.stats import chi2


def oxygen_lattice():
    """Hops between nearest oxygen sites, lengths in units of a; Ti at integers."""
    sites = 0.5 * np.eye(3)
    hops, targets, outward = [], [], []
    for start in sites:
        row_h, row_t, row_o = [], [], []
        for j, end in enumerate(sites):
            for cell in product((-1, 0, 1), repeat=3):
                d = end + np.array(cell) - start
                if abs(np.linalg.norm(d) - np.sqrt(0.5)) < 1e-9:
                    middle = start + d / 2
                    away = middle - np.round(middle)   # away from nearest Ti
                    row_h.append(d)
                    row_t.append(j)
                    row_o.append(away / np.linalg.norm(away))
        hops.append(row_h)
        targets.append(row_t)
        outward.append(row_o)
    return np.array(hops), np.array(targets), np.array(outward)


HOPS, TARGET, OUTWARD = oxygen_lattice()
assert HOPS.shape == (3, 8, 3)


def hop_rates(k0, a, force, offset=0.0, bow=0.0):
    """force = Q F/(kB T); offset = energy of z-bond site/(kB T).
    bow: outward shift of the moving ion at the saddle; the vacancy charge
    then sits at the hop midpoint minus that shift."""
    energy = np.array([0.0, 0.0, offset])
    work = force * (a * HOPS[:, :, 2] / 2 - bow * OUTWARD[:, :, 2])
    return k0 * np.exp(work + (energy[:, None] - energy[TARGET]) / 2)


def waiting_time(uniform, total_rate):
    return -np.log(1 - uniform) / total_rate


def pick_hop(uniform, cumulative):
    """Index of the first cumulative rate above uniform * total rate."""
    mark = uniform[:, None] * cumulative[:, -1:]
    return (mark >= cumulative[:, :-1]).sum(axis=1)


def kmc(dz, target, rates, t_end, copies, rng, random_waits=True):
    """Displacements at t_end and mean hop number, random starting site type."""
    cumulative = np.cumsum(rates, axis=1)
    total = cumulative[:, -1]
    site = rng.integers(len(target), size=copies)
    z, clock = np.zeros(copies), np.zeros(copies)
    active, hop_count = np.arange(copies), 0
    while active.size:
        s = site[active]
        if random_waits:
            clock[active] += waiting_time(rng.random(active.size), total[s])
        else:
            clock[active] += 1 / total[s]
        inside = clock[active] <= t_end      # a hop after t_end is not made
        active, s = active[inside], s[inside]
        m = pick_hop(rng.random(active.size), cumulative[s])
        z[active] += dz[s, m]
        site[active] = target[s, m]
        hop_count += active.size
    return z, hop_count / copies


def sample_moments(z):
    dev = z - z.mean()
    var = dev @ dev / (len(z) - 1)
    se_var = np.sqrt((np.mean(dev**4) - var**2) / len(z))
    return z.mean(), var, np.sqrt(var / len(z)), se_var


def long_time(dz, target, rates):
    """Occupations, velocity and variance rate from the site-type generator."""
    scale = rates.max()
    k = rates / scale
    n = len(target)
    gen = np.zeros((n, n))
    for i in range(n):
        np.add.at(gen[i], target[i], k[i])
        gen[i, i] -= k[i].sum()
    occ = np.linalg.lstsq(np.vstack([gen.T, np.ones(n)]),
                          np.append(np.zeros(n), 1.0), rcond=None)[0]
    drift = (k * dz).sum(axis=1)
    v = occ @ drift
    memory = np.linalg.lstsq(np.vstack([gen, occ]),
                             np.append(v - drift, 0.0), rcond=None)[0]
    var = occ @ (k * dz**2).sum(axis=1)
    var += 2 * occ @ (k * dz * memory[target]).sum(axis=1)
    return occ, v * scale, var * scale


def master_distribution(steps, target, rates, t, reach=60):
    """Probability of each integer displacement from the master equation."""
    n_site, width = len(target), 2 * reach + 1
    gen = np.zeros((width * n_site, width * n_site))
    for n in range(width):
        for i in range(n_site):
            here = n * n_site + i
            gen[here, here] -= rates[i].sum()
            for step, j, k in zip(steps[i], target[i], rates[i]):
                if 0 <= n + step < width:
                    gen[here, (n + step) * n_site + j] += k
    start = np.zeros(width * n_site)
    start[reach * n_site:(reach + 1) * n_site] = 1 / n_site
    prob = start @ expm(gen * t)
    return np.arange(-reach, reach + 1), prob.reshape(width, n_site).sum(axis=1)


def velocity_formula(k0, h, u):
    return 16 / 3 * k0 * h * np.sinh(u)


def variance_formula(k0, h, u, t):
    g = 12 * k0 * np.cosh(u)
    corr = 32 / 9 * (k0 * h * np.sinh(u))**2
    return (16 / 3 * k0 * h**2 * np.cosh(u) * t
            + 2 * corr * (t / g - (1 - np.exp(-g * t)) / g**2))


def variance_rate_formula(k0, h, u):
    return 16 / 3 * k0 * h**2 * np.cosh(u) * (1 + np.tanh(u)**2 / 9)


def fixed_wait_loss(rates, occ, v):
    """Variance rate lost when every wait is replaced by its mean."""
    return v**2 * np.sum(occ / rates.sum(axis=1))


rng = np.random.default_rng(20240)

# One site type: simple cubic lattice, unit hop length, unit zero-field rate.
u_cubic, t_cubic = 1.0, 5.0
dz_cubic = np.array([[1.0, -1.0, 0, 0, 0, 0]])
k_cubic = np.exp(u_cubic * dz_cubic)
z, _ = kmc(dz_cubic, np.zeros((1, 6), int), k_cubic, t_cubic, 100000, rng)
cubic = sample_moments(z)
cubic_mean = t_cubic * np.sum(k_cubic * dz_cubic)
cubic_var = t_cubic * np.sum(k_cubic * dz_cubic**2)
assert abs(cubic[0] - cubic_mean) < 4 * cubic[2]
assert abs(cubic[1] - cubic_var) < 4 * cubic[3]

# Oxygen lattice at strong bias, reduced units h = 1 and k0 = 1.
u_strong, t_strong = 1.5, 1.0
dz_red = 2 * HOPS[:, :, 2]
k_strong = hop_rates(1.0, 2.0, 2 * u_strong)
occ_s, v_s, var_rate_s = long_time(dz_red, TARGET, k_strong)
assert np.allclose(occ_s, 1 / 3, atol=1e-10)
assert np.isclose(v_s, velocity_formula(1, 1, u_strong), rtol=1e-9)
assert np.isclose(var_rate_s, variance_rate_formula(1, 1, u_strong), rtol=1e-9)
steps = np.rint(dz_red).astype(int)
for t in (0.05, t_strong):
    n, prob = master_distribution(steps, TARGET, k_strong, t)
    master_mean = n @ prob
    master_var = (n - master_mean)**2 @ prob
    assert abs(prob.sum() - 1) < 1e-9
    assert np.isclose(master_mean, velocity_formula(1, 1, u_strong) * t, rtol=1e-7)
    assert np.isclose(master_var, variance_formula(1, 1, u_strong, t), rtol=1e-7)

copies_strong = 200000
z, hops_strong = kmc(dz_red, TARGET, k_strong, t_strong, copies_strong, rng)
strong = sample_moments(z)
plain_var = 16 / 3 * np.cosh(u_strong) * t_strong
assert abs(strong[0] - master_mean) < 4 * strong[2]
assert abs(strong[1] - master_var) < 4 * strong[3]
assert strong[1] - plain_var > 10 * strong[3]
assert abs(hops_strong - occ_s @ k_strong.sum(axis=1) * t_strong) < 0.05
counts = np.bincount(np.rint(z).astype(int) + 60, minlength=len(n))
expected = prob * copies_strong
big = expected > 20
obs = np.append(counts[big], counts[~big].sum())
exp_counts = np.append(expected[big], expected[~big].sum())
p_value = chi2.sf(np.sum((obs - exp_counts)**2 / exp_counts), len(obs) - 1)
assert p_value > 1e-4

# Fixed waits: same velocity, lower variance. The formula is a long-time rate;
# 5 percent covers end effects of order one hop squared and sampling noise.
t_fixed = 8.0
z, _ = kmc(dz_red, TARGET, k_strong, t_fixed, 40000, rng, random_waits=False)
fixed = sample_moments(z)
fixed_rate = var_rate_s - fixed_wait_loss(k_strong, occ_s, v_s)
assert abs(fixed[0] / t_fixed / v_s - 1) < 0.02
assert abs(fixed[1] / t_fixed / fixed_rate - 1) < 0.05

# Einstein relation at very weak force.
weak = 1e-4
_, v_weak, var_weak = long_time(dz_red, TARGET, hop_rates(1.0, 2.0, weak))
assert np.isclose(v_weak / weak, var_weak / 2, rtol=1e-6)
assert np.isclose(var_weak / 2, 8 / 3, rtol=1e-6)

# Worked example: rough BaTiO3 regime; nm, eV, s, K, V/nm inside the program.
a, charge, barrier, attempt = 0.40, 2.0, 0.70, 1e13
temperature, field_mv_cm, t_obs, copies = 420.0, 0.5, 2e-4, 100000
kb = const.k / const.e
kT, field, h = kb * temperature, field_mv_cm * 0.1, a / 2
k0 = attempt * np.exp(-barrier / kT)
force = charge * field / kT
u = force * h / 2
rates = hop_rates(k0, a, force)
dz = a * HOPS[:, :, 2]
v = velocity_formula(k0, h, u)
var = variance_formula(k0, h, u, t_obs)
occ, v_gen, var_rate = long_time(dz, TARGET, rates)
assert np.isclose(v, v_gen, rtol=1e-8)
assert np.isclose(var_rate, variance_rate_formula(k0, h, u), rtol=1e-8)
z, hops_example = kmc(dz, TARGET, rates, t_obs, copies, rng)
example = sample_moments(z)
assert abs(example[0] - v * t_obs) < 4 * example[2]
assert abs(example[1] - var) < 4 * example[3]

# One hop by hand from a z-bond site.
u_wait, u_pick = 0.30, 0.80
cum = np.cumsum(rates[2])
wait = waiting_time(u_wait, cum[-1])
chosen = pick_hop(np.array([u_pick]), cum[None, :])[0]

# Sizes of neglected effects; the inputs of this block are rough scales.
eps_rough, breakdown_rough, offset_rough, bow_rough = 1000.0, 1.0, 0.05, 0.03
pol = const.epsilon_0 * (eps_rough - 1) * field * 1e9 * 100   # uC/cm2


def velocity_ratio(**change):
    return long_time(dz, TARGET, hop_rates(k0, a, force, **change))[1] / v


def velocity_at(temp):
    return velocity_formula(attempt * np.exp(-barrier / (kb * temp)), h,
                            charge * field * h / (2 * kb * temp))


drop = charge * field * h


def tilted(angle):
    return barrier / 2 * (1 - np.cos(angle)) - drop * angle / (2 * np.pi)


low = tilted(np.linspace(-np.pi / 2, np.pi / 2, 200001)).min()
high = tilted(np.linspace(np.pi / 2, 3 * np.pi / 2, 200001)).max()
curvature = high - low - (barrier - drop / 2)
assert np.isclose(curvature, drop**2 / (2 * np.pi**2 * barrier), rtol=1e-3)
tunnel = (const.h * attempt / (const.e * kT))**2 / 24
pair_distance = 3.0
pair_field = (charge * const.e * 1e9
              / (4 * np.pi * const.epsilon_0 * eps_rough * pair_distance**2))

print(f"One site type, u={u_cubic}, k0 t={t_cubic} (hop lengths)")
print(f" mean: exact {cubic_mean:.4f}, KMC {cubic[0]:.4f} +- {cubic[2]:.4f}")
print(f" variance: exact {cubic_var:.3f}, KMC {cubic[1]:.3f} +- {cubic[3]:.3f}")
print(f"Oxygen lattice, u={u_strong}, k0 t={t_strong}, {copies_strong} copies (units h)")
print(f" mean: exact {master_mean:.4f}, KMC {strong[0]:.4f} +- {strong[2]:.4f}")
print(f" variance: exact {master_var:.3f}, KMC {strong[1]:.3f} +- {strong[3]:.3f}")
print(f" variance without correlation term: {plain_var:.3f}")
print(f" histogram chi-square p-value: {p_value:.3f}")
print(f"Fixed waits, k0 t={t_fixed}: velocity/(k0 h) {fixed[0]/t_fixed:.3f}, exact {v_s:.3f}")
print(f" variance rate/(k0 h^2): KMC {fixed[1]/t_fixed:.3f}, formula {fixed_rate:.3f}")
print(f" correct variance rate/(k0 h^2), random waits: {var_rate_s:.3f}")
print("Example: oxygen vacancy, rough BaTiO3 regime")
print(f" a = {a:.2f} nm, Q = {charge:.0f} e, barrier = {barrier:.2f} eV")
print(f" attempt rate = {attempt:.1e} 1/s, T = {temperature:.0f} K, F = {field_mv_cm} MV/cm")
print(f" kB T = {kT:.5f} eV, u = {u:.4f}")
print(f" zero-field rate of one hop k0 = {k0:.4e} 1/s")
print(f" up, level, down rates = {k0*np.exp(u):.4e}, {k0:.4e}, {k0*np.exp(-u):.4e} 1/s")
print(f" total rate: z-bond site {cum[-1]:.4e}, other sites {rates[0].sum():.4e} 1/s")
print(f" attempts per hop in a rejecting scheme = {8*attempt/cum[-1]:.2e}")
print("Hops from a z-bond site: dx dy dz (nm), cumulative probability")
for d, c in zip(a * HOPS[2], cum / cum[-1]):
    print(f" {d[0]:5.2f} {d[1]:5.2f} {d[2]:5.2f}  {c:.4f}")
print(f" draws {u_wait:.2f}, {u_pick:.2f}: wait {wait*1e6:.4f} us, hop number {chosen+1}")
print(f"Velocity = {v:.4e} nm/s; mobility = {v*1e-7/(field_mv_cm*1e6):.3e} cm2/Vs")
print(f"Long-time variance rate = {var_rate:.4e} nm2/s")
print(f"Correlation share tanh^2(u)/9 = {100*np.tanh(u)**2/9:.3f} %")
print(f"Fixed waits would lower the variance rate by {100*fixed_wait_loss(rates, occ, v)/var_rate:.2f} %")
print(f"Observation time {t_obs*1e6:.0f} us, {copies} copies, {hops_example:.2f} hops each")
print(f" mean: exact {v*t_obs:.4f}, KMC {example[0]:.4f} +- {example[2]:.4f} nm")
print(f" variance: exact {var:.4f}, KMC {example[1]:.4f} +- {example[3]:.4f} nm2")
print(f"Drift time through 100 nm = {100/v*1e3:.3f} ms")
print("Neglected effects (rough input scales)")
print(f" linear polarization, permittivity {eps_rough:.0f}: {pol:.1f} uC/cm2")
print(f" z-bond site {offset_rough} eV higher: velocity x {velocity_ratio(offset=offset_rough/kT):.3f}")
print(f" z-bond site {offset_rough} eV lower: velocity x {velocity_ratio(offset=-offset_rough/kT):.3f}")
print(f" saddle bowed away from nearest Ti by {bow_rough} nm: velocity x {velocity_ratio(bow=bow_rough):.4f}")
print(f" barrier curvature {curvature:.2e} eV: rates x {np.exp(-curvature/kT):.5f}")
print(f" barrier 0.05 eV higher: rates x {np.exp(-0.05/kT):.3f}")
print(f" tunnelling, lowest-order Wigner term: +{100*tunnel:.1f} % in rates")
print(f" heating by 10 K: velocity x {velocity_at(temperature+10)/v:.3f}")
print(f" use at 358 K, same barrier: velocity x {velocity_at(358.0)/v:.4f}")
print(f" second vacancy at {pair_distance:.0f} nm, if screened by the full permittivity above: its field / F = {pair_field/field:.4f}")
print(f" F / rough breakdown field of {breakdown_rough:.0f} MV/cm = {field_mv_cm/breakdown_rough:.2f}")
print("every check passed")
```

Running it gives:

```
One site type, u=1.0, k0 t=5.0 (hop lengths)
 mean: exact 11.7520, KMC 11.7473 +- 0.0124
 variance: exact 15.431, KMC 15.434 +- 0.070
Oxygen lattice, u=1.5, k0 t=1.0, 200000 copies (units h)
 mean: exact 11.3562, KMC 11.3677 +- 0.0083
 variance: exact 13.648, KMC 13.657 +- 0.044
 variance without correlation term: 12.546
 histogram chi-square p-value: 0.842
Fixed waits, k0 t=8.0: velocity/(k0 h) 11.303, exact 11.356
 variance rate/(k0 h^2): KMC 4.912, formula 4.993
 correct variance rate/(k0 h^2), random waits: 13.688
Example: oxygen vacancy, rough BaTiO3 regime
 a = 0.40 nm, Q = 2 e, barrier = 0.70 eV
 attempt rate = 1.0e+13 1/s, T = 420 K, F = 0.5 MV/cm
 kB T = 0.03619 eV, u = 0.2763
 zero-field rate of one hop k0 = 3.9845e+04 1/s
 up, level, down rates = 5.2525e+04, 3.9845e+04, 3.0226e+04 1/s
 total rate: z-bond site 3.3100e+05, other sites 3.2488e+05 1/s
 attempts per hop in a rejecting scheme = 2.42e+08
Hops from a z-bond site: dx dy dz (nm), cumulative probability
 -0.20  0.00 -0.20  0.0913
 -0.20  0.00  0.20  0.2500
  0.20  0.00 -0.20  0.3413
  0.20  0.00  0.20  0.5000
  0.00 -0.20 -0.20  0.5913
  0.00 -0.20  0.20  0.7500
  0.00  0.20 -0.20  0.8413
  0.00  0.20  0.20  1.0000
 draws 0.30, 0.80: wait 1.0776 us, hop number 7
Velocity = 1.1893e+04 nm/s; mobility = 2.379e-09 cm2/Vs
Long-time variance rate = 8.8979e+03 nm2/s
Correlation share tanh^2(u)/9 = 0.807 %
Fixed waits would lower the variance rate by 4.86 %
Observation time 200 us, 100000 copies, 65.39 hops each
 mean: exact 2.3786, KMC 2.3797 +- 0.0042 nm
 variance: exact 1.7794, KMC 1.7761 +- 0.0080 nm2
Drift time through 100 nm = 8.408 ms
Neglected effects (rough input scales)
 linear polarization, permittivity 1000: 44.2 uC/cm2
 z-bond site 0.05 eV higher: velocity x 0.668
 z-bond site 0.05 eV lower: velocity x 1.001
 saddle bowed away from nearest Ti by 0.03 nm: velocity x 0.9931
 barrier curvature 2.89e-05 eV: rates x 0.99920
 barrier 0.05 eV higher: rates x 0.251
 tunnelling, lowest-order Wigner term: +5.4 % in rates
 heating by 10 K: velocity x 1.531
 use at 358 K, same barrier: velocity x 0.0414
 second vacancy at 3 nm, if screened by the full permittivity above: its field / F = 0.0064
 F / rough breakdown field of 1 MV/cm = 0.50
every check passed
```
